# Steady energy release of a channel crack above a slipping interface

## A severed ribbon

Take a narrow ribbon of film, of thickness $h$ and Young modulus $E$, stretched to a tensile stress $\sigma$ and resting on a rigid base. The interface holds without slip below a shear stress $\tau$ and slips at constant $\tau$ once that value is reached. Sever the ribbon across its width, but let an outside agent hold the two new faces and lower the traction on them slowly from $\sigma$ to zero.

When the traction has fallen by $s$, the interface must carry the missing force $sh$ per unit width. It can supply at most $\tau$ per unit length, so slip has spread a distance $sh/\tau$ from the cut. Over that distance the loss of strain falls linearly from $s/E$ at the cut to zero. Each face has therefore retracted by the mean strain loss times the length, and the gap is twice that:

$$
\delta(s)=2\cdot\frac12\,\frac{s}{E}\,\frac{sh}{\tau}=\frac{s^2h}{E\tau}.
$$

The faces pull on the agent with traction $\sigma-s$ while the gap grows by $d\delta=2sh\,ds/(E\tau)$. The work received per unit area of cut is

$$
\int_0^\sigma(\sigma-s)\frac{2sh}{E\tau}\,ds
=\frac{2h}{E\tau}\left(\frac{\sigma^3}{2}-\frac{\sigma^3}{3}\right)
=\frac{\sigma^3h}{3E\tau}.
$$

This is what remains after friction has been paid. A crack that severs the ribbon can spend this much on making new surface. For a crack channeling through a wide film, two things change: the modulus, and the argument that connects the cut to a moving front.

## The wide film and its assumptions

Let the crack run along $y$ and cut through the whole film thickness. The coordinate $x$ is the distance from the crack on one side; the other side is its mirror image. The initial stress normal to the crack is $\sigma>0$, and there is no initial in-plane shear $\sigma_{xy}$. The stress along the crack may have any value. The result to be shown is

$$
G_0=\frac{\sigma^3h}{3\bar E\tau},\qquad \bar E=\frac{E}{1-\nu^2},
$$

where $\nu$ is the film's Poisson ratio and $G_0$ is the energy delivered to the front per unit area of crack. The assumptions are these.

- The film is linearly elastic, and its normal stress is uniform through the thickness. This shear-lag description needs $\sigma\gg\tau$.
- The substrate is rigid. This is relaxed below.
- The crack is long compared with the slip zone, moves steadily, and is slow enough for inertia to be negligible.
- Slip is directed straight away from the crack and never reverses. Near the front this is an idealization, whose cost is given below.
- Neighbouring parallel cracks are far enough away that their slip zones do not overlap.

Far behind the front, nothing depends on $y$, and the film cannot change its length along the crack. Thus $\epsilon_{yy}$ keeps its initial value. With a traction-free top surface, Hooke's law reads

$$
\epsilon_{xx}=\frac{\sigma_{xx}-\nu\sigma_{yy}}{E},\qquad
\epsilon_{yy}=\frac{\sigma_{yy}-\nu\sigma_{xx}}{E}.
$$

Setting $d\epsilon_{yy}=0$ gives $d\sigma_{yy}=\nu\,d\sigma_{xx}$. Substitution in the first relation gives

$$
d\epsilon_{xx}=\frac{1-\nu^2}{E}\,d\sigma_{xx}=\frac{d\sigma_{xx}}{\bar E}.
$$

The stress along the crack does no work, because its strain is fixed. When the normal stress falls from $\sigma$ to $s$, the elastic energy released per unit volume is therefore

$$
\int_s^\sigma \sigma_{xx}\,\frac{d\sigma_{xx}}{\bar E}=\frac{\sigma^2-s^2}{2\bar E}.
$$

An equibiaxial film stores more energy than $\sigma^2/(2\bar E)$, but the crack cannot release the rest.

## Stress and slip in the wake

Let $s(x)$ now denote the normal stress in the wake, and let $u(x)$ be the displacement away from the crack. The film retracts toward positive $x$, so the interface pulls it back with traction $-\tau$. The force balance on a slice of length $dx$ is $h\,ds-\tau\,dx=0$. The crack face is free, so $s(0)=0$, and

$$
s(x)=\frac{\tau x}{h}\quad(0<x<l),\qquad l=\frac{\sigma h}{\tau}.
$$

At $x=l$ the initial stress is recovered; beyond it there is no slip. The displacement follows from the change in strain:

$$
u'=\frac{s-\sigma}{\bar E}=-\frac{\sigma}{\bar E}\left(1-\frac{x}{l}\right),\qquad u(l)=0.
$$

Integrating inward from $l$ gives

$$
u(x)=\frac{\sigma(l-x)^2}{2\bar El}.
$$

It is positive, as assumed. The crack opening is

$$
\delta=2u(0)=\frac{\sigma l}{\bar E}=\frac{\sigma^2h}{\bar E\tau}.
$$

## Energy balance of the moving front

In steady motion the fields travel with the front. An advance $da$ leaves the energy stored near the front unchanged, removes a strip of intact film of width $da$ far ahead, and adds a strip of wake of width $da$ far behind. The remote boundaries do not move and do no work.

The dissipation can be counted in the same way. Write the slip as $w(x,y-ct)$, with $c$ the front speed. The dissipation rate is $\tau\int\!\!\int|\partial_tw|\,dx\,dy=c\,\tau\int\!\!\int|\partial_yw|\,dx\,dy$. Dividing by $c$ shows that the dissipation per unit advance is $\tau$ times the slip path accumulated from far ahead to far behind, integrated over $x$. For straight slip that never reverses, this path is $u(x)$. Counting both sides of the crack,

$$
Gh=2h\int_0^l\frac{\sigma^2-s^2}{2\bar E}\,dx-2\tau\int_0^lu\,dx .
$$

The first term, divided by $h$, is the elastic drop per crack area:

$$
\frac{\sigma^2}{\bar E}\int_0^l\left(1-\frac{x^2}{l^2}\right)dx
=\frac{2\sigma^2l}{3\bar E}=\frac{2\sigma^3h}{3\bar E\tau}.
$$

The second is the dissipation per crack area:

$$
\frac{2\tau}{h}\,\frac{\sigma}{2\bar El}\int_0^l(l-x)^2dx
=\frac{\tau\sigma l^2}{3\bar Eh}=\frac{\sigma^3h}{3\bar E\tau}.
$$

The last step uses $\tau l=\sigma h$ twice. The difference is $G_0$. Friction takes half of the released elastic energy; the front receives the other half. Using the elastic drop alone as a driving force would overstate it by a factor of two.

These statements were tested on a film divided into 300 intervals over a distance 20, in consistent units. The wake was found by minimizing elastic energy plus slip cost, without prescribing $l$ or the profile. The reference case was $\sigma=1$, $h=1$, $\bar E=3$, $\tau=0.1$; four further cases changed one parameter each, to $\sigma=1.5$, $h=1.6$, $\bar E=5$ and $\tau=0.07$. The largest error in $G$, relative to the formula, was about $1\times10^{-5}$.

## A clamp inside the slip zone

A second form of the balance is useful when slip cannot spread freely. In the slip zone $\tau=hs'$. Integrating by parts, with $s=0$ at the crack and $u=0$ at the far end $b$,

$$
2\tau\int_0^bu\,dx=2h\int_0^bs'u\,dx=-2h\int_0^bsu'\,dx
=\frac{2h}{\bar E}\int_0^bs(\sigma-s)\,dx .
$$

Subtracting this from the elastic drop and collecting terms,

$$
Gh=\frac h{\bar E}\int_0^b\left[\sigma^2-s^2-2s\sigma+2s^2\right]dx
=\frac h{\bar E}\int_0^b(\sigma-s)^2dx .
$$

For $b=l$ this gives $G_0=\sigma^2l/(3\bar E)$ again. Now suppose that on each side a rigid line clamps the film to the substrate at a distance $b<l$. The stress is still $\tau x/h=\sigma x/l$ up to the clamp, and

$$
G=\frac{\sigma^2}{\bar E}\int_0^b\left(1-\frac xl\right)^2dx
=G_0\left[1-\left(1-\frac bl\right)^3\right].
$$

As $\tau\to0$ at fixed $b$, $l$ diverges and the bracket tends to $3b/l$. Then $G\to\sigma^2b/\bar E$, which is the releasable energy of a frictionless strip of total width $2b$. The divergence of $G_0$ at small $\tau$ thus comes from an ever wider region of film feeding the crack, and a clamp removes it.

## What a different slip path can do

Near a real front, points may slip partly along the crack before reaching their final position, and the wake may keep some of that displacement. Let the final displacements be $u(x)$ normal to the crack and $v(x)$ along it, both vanishing far away. A slip path is at least as long as the straight line between its ends, so the dissipation per unit area is at least $\tau\sqrt{u^2+v^2}\ge\tau|u|$. The displacement $v$ also stores a non-negative shear energy. The net release on one side therefore cannot exceed

$$
F[u]=h\int_0^\infty\left(-\sigma u'-\frac{\bar E}{2}u'^2\right)dx-\tau\int_0^\infty|u|\,dx .
$$

Let $u_*$ be the shear-lag displacement, $s_*=\sigma+\bar Eu_*'$ its stress, and $u=u_*+\eta$. The part of the elastic term linear in $\eta$ is

$$
-h\int_0^\infty s_*\eta'\,dx=h\int_0^\infty s_*'\eta\,dx=\tau\int_0^l\eta\,dx,
$$

because $s_*(0)=0$, $\eta(\infty)=0$, and $s_*'$ vanishes beyond $l$. Hence

$$
F[u]-F[u_*]=\int_0^l\tau(\eta+u_*-|u|)\,dx-\tau\int_l^\infty|u|\,dx-\frac{h\bar E}{2}\int_0^\infty\eta'^2dx .
$$

In the first integrand $\eta+u_*=u\le|u|$, so every term is zero or negative. Within the rigid-substrate, constant-$\tau$ model, $G_0$ is thus an upper bound for any slip path, and straight, one-way slip would reach it. A real front falls somewhat short, because the film near it also slips along the crack. If friction always opposes the local direction of slip, the shortfall is roughly 4 to 5 % for $\nu=0.20$; this figure is numerical and is not derived here. As a test of the upper bound, not of this shortfall, 2000 trial wakes with slip components both normal and parallel to the crack were evaluated for the reference case, each charged only for its straight-line slip; the best gave 0.998 of $G_0$.

## An elastic substrate

Suppose now that the substrate is an elastic half-space with plane-strain modulus $\bar E_s$. Let $q(x)$ be the shear traction that the film exerts on it, with $|q|\le\tau$, and let $v_s(x)$ be the surface displacement it causes. Then $hs'=q$, $s(0)=0$, and the slip is $w=u-v_s$. With monotonic slip, $q=\tau$ wherever $w>0$. The dissipation is $2\int_0^\infty qw\,dx$, and the energy stored in the substrate is $U_s=\int_0^\infty qv_s\,dx$, where the factor one half has cancelled against the two sides.

The integration by parts used for the clamp gives $2\int qu\,dx=(2h/\bar E)\int s(\sigma-s)\,dx$. The balance becomes

$$
Gh=\frac h{\bar E}\int(\sigma^2-s^2)dx-U_s-2\int qu\,dx+2\int qv_s\,dx
=\frac h{\bar E}\int_0^\infty(\sigma-s)^2dx+U_s .
$$

The substrate costs $U_s$ in stored energy but reduces the dissipation by $2U_s$, since part of the film's retraction is followed elastically.

The right-hand side is a minimum over tractions that satisfy $|q|\le\tau$ and carry the total force $\sigma h$. To see this, change $q$ by an allowed $p$, so that $h\,\delta s'=p$. The first-order change is

$$
2h\int u'\delta s\,dx+2\int pv_s\,dx=-2\int pu\,dx+2\int pv_s\,dx=-2\int pw\,dx\ge0,
$$

because $p\le0$ wherever $w>0$. The second-order change is a sum of elastic energies and is also non-negative.

Two bounds follow. Since $s\le\tau x/h$, the film term is at least $G_0h$, and $U_s\ge0$; hence $G\ge G_0$. Inserting the trial traction $q=\tau$ on $0<x<l$ gives $G\le G_0+U_s/h$, with $U_s$ evaluated for that traction.

To find this $U_s$, load the half-plane $z>0$ by a surface traction $q_0\cos kx$. The Airy function $\phi=(q_0/k)\,z\,e^{-kz}\sin kx$ is biharmonic. It gives $\sigma_{zz}=\partial_x^2\phi=0$ at $z=0$ and an applied traction $-\sigma_{xz}=\partial_x\partial_z\phi=q_0\cos kx$. At the surface $\sigma_{xx}=\partial_z^2\phi=-2q_0\sin kx$. Dividing by $\bar E_s$ and integrating over $x$, the displacement is $2q_0\cos kx/(\bar E_sk)$: each Fourier component is multiplied by $2/(\bar E_sk)$.

The trial traction is odd about the crack, with sine amplitude

$$
B(k)=\frac2\pi\int_0^l\tau\sin kx\,dx=\frac{2\tau}{\pi}\,\frac{1-\cos kl}{k}.
$$

Parseval's relation for sine integrals over the whole line carries a factor $\pi$, so

$$
U_s=\frac12\,\pi\int_0^\infty\frac{2B^2}{\bar E_sk}\,dk
=\frac{4\tau^2l^2}{\pi\bar E_s}\int_0^\infty\frac{(1-\cos t)^2}{t^3}\,dt .
$$

Two integrations by parts, whose boundary terms vanish, turn the last integral into $\int_0^\infty(\cos t-\cos2t)\,dt/t=\ln2$. With $\tau l=\sigma h$,

$$
0\le G-G_0\le\frac{4\ln2}{\pi}\,\frac{\sigma^2h}{\bar E_s},\qquad
\frac{G-G_0}{G_0}\le\frac{12\ln2}{\pi}\,\frac{\tau\bar E}{\sigma\bar E_s}.
$$

These bounds hold for a film treated as a membrane and for slip directed straight away from the crack. The rigid result is therefore accurate when $\tau\bar E/(\sigma\bar E_s)$ is small; on a compliant substrate, a small $\tau/\sigma$ alone does not guarantee this. At the opposite extreme, $\tau\to\infty$, $G_0$ tends to zero, although an elastic substrate still deforms and lets the crack open. The formula must not be used there.

## Hardening

Let the slip stress grow as $\tau(u)=\tau(1+\alpha u/u_0)$, where $u_0=\sigma^2h/(2\bar E\tau)$ is the edge slip without hardening. The film obeys $h\bar Eu''=\tau(u)$. Multiplying by $u'$ and integrating from the end of the slip zone, where $u=u'=0$, gives $h\bar Eu'^2/2=\int_0^u\tau(u_1)\,du_1$. If the face traction has been lowered by $p\sigma$, then $|u'|=p\sigma/\bar E$ at the edge. With $Y=u(0)/u_0$ this becomes

$$
Y+\frac{\alpha Y^2}{2}=p^2,\qquad Y=\frac{\sqrt{1+2\alpha p^2}-1}{\alpha}.
$$

With straight, one-way slip, the gradual release and the moving front leave the same wake and dissipate the same energy. The work received in the gradual release, per unit area of cut, is therefore the steady $G$. After integration by parts it equals the integral of the opening over the traction drop. Hence $G=2u_0\sigma\int_0^1Y\,dp$, and since $2u_0\sigma=3G_0$, $G/G_0=3\int_0^1Y\,dp$. To first order in $\alpha$, $Y=p^2-\alpha p^4/2$ and $G/G_0=1-3\alpha/10$.

## Example: a SiC coating on soft aluminium

The inputs are rough typical values for an amorphous SiC coating in tension on soft annealed aluminium: $\sigma=600$ MPa, $h=200$ nm, $E=200$ GPa, $\nu=0.20$ and $\tau=10$ MPa. Then $\bar E=200/(1-0.04)=208.3$ GPa and $\sigma/\tau=60$. The slip length on each side is

$$
l=60\times200\ \text{nm}=12\ \mu\text{m},
$$

and the opening is $\delta=\sigma l/\bar E=(0.600/208.3)\times12\ \mu\text{m}=34.6$ nm. The release rate is

$$
G_0=\frac{\sigma\delta}{3}=\frac{(600\ \text{MPa})(34.56\ \text{nm})}{3}=6.9\ \text{J/m}^2,
$$

or 43 eV/nm$^2$. The elastic drop is 13.8 J/m$^2$, and the interface dissipates the other 6.9 J/m$^2$. The scale $\sigma^2h/\bar E$ is 0.35 J/m$^2$; slip raises the release to $\sigma/(3\tau)=20$ times that scale.

Channeling requires $G$ to reach the film toughness $\Gamma$. At fixed $\sigma$ and $\tau$, setting $G_0=\Gamma$ gives

$$
h_c=\frac{3\bar E\tau\Gamma}{\sigma^3}.
$$

A rough $\Gamma=5$ J/m$^2$ gives $h_c=145$ nm. In this model the 200 nm film can sustain a channel crack, provided that a flaw long enough to start one exists.

The elastic substrate, with modulus 70 GPa and Poisson ratio 0.33, has $\bar E_s=78.6$ GPa. The bound above allows a rise in $G$ of 11.7 %; numerical minimization over the traction gives 11.4 %. In this elastic solution the maximum shear stress in the aluminium exceeds $\tau$, taken as its shear yield stress, just under nearly the whole slip zone and down to a depth of about $0.09\,l$ (1 $\mu$m) near the crack, and it grows logarithmically toward the crack line, so for the real metal these percentages are estimates, not strict limits. The slip zone shrinks to 0.90 of its rigid-substrate length even though $G$ rises. Force balance explains the shrinkage: the slipping part carries $0.90\,\sigma h$, and the interface beyond it carries the remainder below the slip stress. By the formula for $Gh$ above, $G$ rises for two reasons: the term $U_s$ is added, and beyond the slip zone $s$ lies below its rigid-substrate value, which enlarges the film term. The first dominates: $U_s$ supplies 11.2 % and the film term only 0.2 %.

Hardening with $\alpha=0.2$ lowers $G$ by 5.3 %, on a rigid substrate; the first-order estimate is 6 %. Shear inside the film matters less. The stress $\sigma_{xz}=\tau(1-z/h)$, with $z$ measured up from the interface, balances $s=\tau x/h$. With $\mu=E/[2(1+\nu)]$, its energy relative to $G_0h$ is

$$
\frac{2lh\,\tau^2/(6\mu)}{\sigma^2lh/(3\bar E)}=\frac{\tau^2\bar E}{\mu\sigma^2},
$$

or 0.07 %. This estimate omits the corner field within about $h$ of the crack face, where that shear stress must vanish.

Temperature has a larger effect. A thick substrate that expands more than the film by $\Delta\alpha_T$ per kelvin stretches it equally in both in-plane directions, which adds $E\,\Delta\alpha_T\Delta T/(1-\nu)$ to the tension. For a rough mismatch of $19\times10^{-6}$ K$^{-1}$ and 10 K of warming, this is 47.5 MPa. With $\tau$ and the moduli held fixed, $G_0$ grows by $(647.5/600)^3$, a rise of 26 %, to 8.7 J/m$^2$.

In a real coating, both $\sigma$ and $\tau$ may differ considerably from the values assumed here. The value of $\tau$ describes soft, nearly pure metal; an alloyed or work-hardened substrate is stronger. Doubling $\tau$ with everything else fixed halves $G_0$ to about 3.5 J/m$^2$, below the assumed toughness, and reverses the verdict. Deposited SiC can also be in compression, and the result then does not apply. Real aluminium yields through a depth rather than on one plane, so $\tau$ stands for the traction that the yielding metal can transmit; the error of that replacement is not evaluated here.

For use in a design calculation, compute $l$ first. It must be much larger than $h$ and much smaller than the substrate thickness, and parallel cracks should be more than $2l$ apart. That spacing removes their interaction only on a rigid substrate; on an elastic one, cracks $2l$ apart still influence each other through the substrate. Then evaluate the substrate bound. Because $G_0$ varies as $\sigma^3$, a small relative error in the film stress triples in $G_0$, while one in $\tau$ enters once. The numerical output below lists the inputs and main results of the example.

## Computed results

```
TESTS ON THE REDUCED MODEL (dimensionless)
largest relative error of G, five cases: 1.11e-05
relative shift of G, 150 to 300 cells: 3.33e-05
elastic drop / formula G: 2.0000
interface dissipation / formula G: 1.0000
traction-release work / formula G: 1.0000
best of 2000 trial wakes / formula G: 0.9979
EXAMPLE INPUTS (rough typical values)
film tension sigma: 600 MPa
film thickness h: 200 nm
film Young modulus E: 200 GPa
film Poisson ratio nu: 0.20
interface slip stress tau: 10 MPa
substrate Young modulus: 70 GPa
substrate Poisson ratio: 0.33
film toughness: 5.0 J/m2
thermal expansion mismatch: 19 1e-6/K
EXAMPLE RESULTS (rigid substrate)
film plane-strain modulus E_bar: 208.3 GPa
sigma / tau: 60.0
slip length on each side: 12.00 um
crack opening: 34.56 nm
elastic energy drop per crack area: 13.82 J/m2
interface dissipation per crack area: 6.91 J/m2
steady release rate G: 6.91 J/m2
steady release rate G: 43.1 eV/nm2
scale sigma^2 h / E_bar: 0.346 J/m2
critical film thickness: 145 nm
NEGLECTED EFFECTS
substrate plane-strain modulus: 78.6 GPa
elastic substrate, change of G: +11.4 %
elastic substrate, upper bound: +11.7 %
its mesh shift: 0.000 % of G
its slip length / rigid slip length: 0.90
20 % hardening, change of G: -5.3 %
shear energy inside film: 0.069 % of G
warming considered: 10 K
added thermal tension: 47.5 MPa
G after warming: 8.69 J/m2
warming, change of G: +25.7 %
```
